# The Hirshberg-Rizzi-Parrinello recursion for bosonic ring polymers, checked on three bosons: a program that tests the result

```python
# Hirshberg-Rizzi-Parrinello recursion for the bosonic ring-polymer potential (hbar=1, Hartree units):
#   exp(-b V(n)) = (1/n) sum_k exp(-b (E_n^k + V(n-k))), V(0)=0, V_B=V(N),
# E_n^k = spring energy of the ring joining particles n-k+1..n, spring constant m P / b^2.
# Claim: exp(-b V_B) differs pointwise (N>=3) from W=(1/N!) sum_sigma exp(-b E^sigma), but its
# average over relabellings of particles 1..N-1 equals W, so Z_P and symmetric averages agree.
# R[l,j,c,...]: particle l, bead j, component c. b=beta, P beads, m mass, w trap frequency.
import numpy as np
from itertools import permutations, combinations_with_replacement
from fractions import Fraction
from collections import Counter
from math import factorial, comb
from scipy.constants import physical_constants as pc

m, w, beta = 1000.0, 1e-3, 2000.0
rng = np.random.default_rng(1)
close = lambda a, b, tol: bool(np.all(np.abs(a - b) <= tol * np.abs(b)))
spring = lambda R, b: m * R.shape[1] / b**2

def ring_energy(R, members, b):
    chain = np.concatenate([R[l] for l in members], axis=0)
    return 0.5 * spring(R, b) * ((np.roll(chain, -1, axis=0) - chain)**2).sum(axis=(0, 1))

def perm_energy(R, s, b):  # definition: last bead of l joins first bead of s[l]
    e = ((R[:, 1:] - R[:, :-1])**2).sum(axis=(0, 1, 2))
    for l in range(len(s)):
        e = e + ((R[s[l], 0] - R[l, -1])**2).sum(axis=0)
    return 0.5 * spring(R, b) * e

def perm_weight(R, b):
    n = R.shape[0]
    if n == 0:
        return 1.0
    return sum(np.exp(-b * perm_energy(R, s, b)) for s in permutations(range(n))) / factorial(n)

def hrp(R, b, grad=False):  # V(n), D(n)=d(bV)/db, last p_k, gradient of V_B
    zero = np.zeros(R.shape[3:])
    V, D, G = [zero], [zero], [np.zeros_like(R) if grad else None]
    for n in range(1, R.shape[0] + 1):
        E = [ring_energy(R, range(n - k, n), b) for k in range(1, n + 1)]
        a = np.array([E[k - 1] + V[n - k] for k in range(1, n + 1)])
        low = a.min(axis=0)
        t = np.exp(-b * (a - low))
        V.append(low - np.log(t.sum(axis=0) / n) / b)
        p = t / t.sum(axis=0)
        D.append(sum(p[k - 1] * (D[n - k] - E[k - 1]) for k in range(1, n + 1)))
        if grad:
            g = np.zeros_like(R)
            for k in range(1, n + 1):
                c = R[n - k:n].reshape(-1, R.shape[2])
                ge = spring(R, b) * (2 * c - np.roll(c, 1, 0) - np.roll(c, -1, 0))
                g += p[k - 1] * G[n - k]
                g[n - k:n] += p[k - 1] * ge.reshape(R[n - k:n].shape)
            G.append(g)
    return V, D, p, G[-1]

def cycles(s):
    seen, out = set(), []
    for i in range(len(s)):
        c = []
        while i not in seen:
            seen.add(i); c.append(i); i = s[i]
        if c:
            out.append(c)
    return out

# pointwise structure on random configurations
for N in range(2, 6):
    R = 0.5 * rng.normal(size=(N, 4, 3, 5))
    W, B = perm_weight(R, beta), np.exp(-beta * hrp(R, beta)[0][-1])
    avg = sum(np.exp(-beta * hrp(R[list(q) + [N - 1]], beta)[0][-1])
              for q in permutations(range(N - 1))) / factorial(N - 1)
    assert close(avg, W, 1e-11)
    assert close(B, W, 1e-12) if N == 2 else np.max(np.abs(B / W - 1)) > 1e-2
    split = 0
    for k in range(1, N + 1):
        for a in permutations(range(N - 1), k - 1):
            rest = [l for l in range(N - 1) if l not in a]
            split = split + factorial(N - k) / factorial(N) * perm_weight(R[rest], beta) \
                * np.exp(-beta * ring_energy(R, list(a) + [N - 1], beta))
    assert close(split, W, 1e-11)
    s, q = rng.permutation(N), rng.permutation(N)
    assert close(perm_energy(R[q], s, beta), perm_energy(R, q[s[np.argsort(q)]], beta), 1e-12)
    assert close(sum(ring_energy(R, c, beta) for c in cycles(s)), perm_energy(R, s, beta), 1e-12)
    link = lambda u, v: 0.5 * spring(R, beta) * ((R[v, 0] - R[u, -1])**2).sum(axis=0)
    inner = 0.5 * spring(R, beta) * ((R[:, 1:] - R[:, :-1])**2).sum(axis=(1, 2))
    for v in range(N):
        e = inner[v] + link(v, v)
        for u in range(v - 1, -1, -1):
            e = e + inner[u] + link(u, u + 1) + link(v, u) - link(v, u + 1)
            assert close(e, ring_energy(R, range(u, v + 1), beta), 1e-11)

# unrolled weights against counted conjugacy classes
def unroll(n):
    if n == 0:
        return {(): Fraction(1)}
    return {c + (k,): x / n for k in range(1, n + 1) for c, x in unroll(n - k).items()}
for N in range(1, 8):
    got = Counter()
    for c, x in unroll(N).items():
        got[tuple(sorted(c))] += x
    cnt = Counter(tuple(sorted(map(len, cycles(s)))) for s in permutations(range(N)))
    assert len(unroll(N)) == 2**(N - 1) and set(got) == set(cnt)
    for t in cnt:
        den = 1
        for k, c in Counter(t).items():
            den *= k**c * factorial(c)
        assert got[t] == Fraction(cnt[t], factorial(N)) == Fraction(1, den)

# gradient and beta-derivative recursions against finite differences
R = 0.5 * rng.normal(size=(4, 3, 2)); V, D, p, G = hrp(R, beta, True)
for idx in np.ndindex(R.shape):
    d = np.zeros_like(R); d[idx] = 1e-5
    fd = (hrp(R + d, beta)[0][-1] - hrp(R - d, beta)[0][-1]) / 2e-5
    assert abs(fd - G[idx]) < 1e-7 * np.abs(G).max()
bV = lambda b: b * hrp(R, b)[0][-1]
assert close((bV(beta + 0.2) - bV(beta - 0.2)) / 0.4, D[-1], 1e-6)

meV = 1e3 * pc['Hartree energy in eV'][0]
print(f"m = {m:g} m_e, omega = {w:g} Eh, beta = {beta:g} 1/Eh, beta*omega = {beta*w:g}")
print(f"T = {pc['hartree-kelvin relationship'][0]/beta:.2f} K, oscillator length = {(m*w)**-0.5:.3f} bohr")
print("N=3 unrolled weights (ring sizes, low to high label):", {c: str(x) for c, x in unroll(3).items()})

# (a) hand configuration
R = np.array([[-1.0, -0.5], [0.0, 0.5], [1.0, 0.5]])[:, :, None]
print("(a) d=1, P=2, beads (bohr):", R[:, :, 0].tolist())
print(f"m*omega_P^2 = {spring(R, beta):.3e} Eh/bohr^2")
for s in permutations(range(3)):
    e = beta * perm_energy(R, s, beta)
    print(f"cycles {[[i+1 for i in c] for c in cycles(s)]}: beta*E = {e:.4f}, exp = {np.exp(-e):.6f}")
V, D, p, G = hrp(R, beta, True)
for n in (1, 2, 3):
    print(f"V({n}) = {V[n]:.6e} Eh, exp(-beta V) = {np.exp(-beta*V[n]):.6f}, D = {D[n]:.6e} Eh")
B, Bs, W = np.exp(-beta * V[3]), np.exp(-beta * hrp(R[[1, 0, 2]], beta)[0][3]), perm_weight(R, beta)
assert close((B + Bs) / 2, W, 1e-12) and abs(B / W - 1) > 1e-2
print("p_k (k=1,2,3) =", np.round(p, 6))
print(f"recursion, 1<->2 swapped = {Bs:.6f}; mean = {(B+Bs)/2:.6f}; W = {W:.6f}; ratio B/W = {B/W:.4f}")
print(f"spring force on particle 3 bead 2 = {-G[2,1,0]:.6e} Eh/bohr")

# closed forms for the ideal trap
def ideal(P, b, d, N=3):
    x, c = (b * w, 1.0) if P is None else (2 * P * np.arcsinh(b * w / (2 * P)), np.hypot(1, b * w / (2 * P)))
    z = [0] + [(2 * np.sinh(k * x / 2))**-d for k in range(1, N + 1)]
    e = [0] + [d * k * w / (2 * np.tanh(k * x / 2) * c) for k in range(1, N + 1)]
    Z, En = [1.0], [0.0]
    for n in range(1, N + 1):
        Z.append(sum(z[k] * Z[n - k] for k in range(1, n + 1)) / n)
        En.append(sum(z[k] * Z[n - k] * (e[k] + En[n - k]) for k in range(1, n + 1)) / (n * Z[n]))
    return x, z, e, Z, En

# (b) interacting bosons on a grid: quadrature of the recursion vs symmetric-space diagonalization
n, h, g0, sw, P = 11, 0.75, 1e-3, 1.0, 2
x = h * (np.arange(n) - n // 2)
def U(a, b, c, g):
    pair = sum(np.exp(-(u - v)**2 / (2 * sw**2)) for u, v in ((a, b), (a, c), (b, c)))
    return 0.5 * m * w**2 * (a * a + b * b + c * c) + g * pair
states = list(combinations_with_replacement(range(n), 3))
S = np.zeros((n**3, len(states)))
for col, st in enumerate(states):
    orb = set(permutations(st))
    for i, j, k in orb:
        S[(i * n + j) * n + k, col] = len(orb)**-0.5
X = [a.ravel() for a in np.meshgrid(x, x, x, indexing='ij')]
def transfer(b):
    tau = b / P
    K = h * np.sqrt(m / (2 * np.pi * tau)) * np.exp(-m * (x[:, None] - x)**2 / (2 * tau))
    u = np.exp(-tau * U(*X, g0) / 2)[:, None] * S
    lam, vec = np.linalg.eigh(u.T @ np.kron(K, np.kron(K, K)) @ u)
    x2 = np.array([sum(x[i]**2 for i in st) / 3 for st in states])
    return (lam**P).sum(), (lam**P * (x2 @ vec**2)).sum() / (lam**P).sum()
Zt, x2t = transfer(beta)
Et = -(np.log(transfer(beta + 0.2)[0]) - np.log(transfer(beta - 0.2)[0])) / 0.4
R = np.stack(np.meshgrid(*[x] * 6, indexing='ij')).reshape(3, 2, 1, -1)
V, D, _, _ = hrp(R, beta)
Ubar = lambda g: sum(U(R[0, j, 0], R[1, j, 0], R[2, j, 0], g) for j in range(P)) / P
pref = (h * np.sqrt(m * P / (2 * np.pi * beta)))**(3 * P)
Z0 = pref * np.exp(-beta * (V[3] + Ubar(0.0))).sum()
assert close(Z0, ideal(P, beta, 1)[3][3], 1e-4)  # limited by grid quadrature
Ub = Ubar(g0); wt = np.exp(-beta * (V[3] + Ub)); Zq = pref * wt.sum(); wt /= wt.sum()
parts = [3 * P / (2 * beta), wt @ D[3], wt @ Ub]
x2 = [wt @ R[l, 0, 0]**2 for l in range(3)]
assert close(Zq, Zt, 1e-10) and close(sum(parts), Et, 1e-6)
assert close(x2[2], x2t, 1e-10) and close((x2[0] + x2[1]) / 2, x2t, 1e-10)
assert abs(x2[0] / x2t - 1) > 5e-3
print(f"(b) d=1, P=2, grid {n} points, h = {h} bohr, symmetric states {len(states)}, points {n**6}")
print(f"pair repulsion g exp(-r^2/2s^2): g = {g0:g} Eh, s = {sw:g} bohr")
print(f"g=0: Z quadrature = {Z0:.7f}, closed form = {ideal(P, beta, 1)[3][3]:.7f}")
print(f"Z recursion = {Zq:.9e}, Z diagonalization = {Zt:.9e}")
print("dNP/2beta, <D>, <Ubar> (Eh) = " + ", ".join(f"{v:.6e}" for v in parts))
print(f"E estimator = {sum(parts):.6e} Eh ({sum(parts)*meV:.2f} meV), -dlnZ/dbeta = {Et:.6e} Eh")
print("<x_l^2> l=1,2,3 (bohr^2) = " + ", ".join(f"{v:.6f}" for v in x2) + f"; diagonalization {x2t:.6f}")

# (c) ideal bosons in d=3
def gauss(P, b, d, N=3):  # Gaussian integral of every permutation term, grouped by cycle of particle N
    out = np.zeros(N + 1)
    for s in permutations(range(N)):
        A = (b * w / P)**2 * np.eye(N * P)
        for l in range(N):
            for j in range(P):
                u, v = l * P + j, (l * P + j + 1 if j < P - 1 else s[l] * P)
                A[u, u] += 1; A[v, v] += 1; A[u, v] -= 1; A[v, u] -= 1
        k = [len(c) for c in cycles(s) if N - 1 in c][0]
        out[k] += np.exp(-0.5 * d * np.linalg.slogdet(A)[1]) / factorial(N)
    return out
def occupation_sum(xq, N=3):  # sum over Bose occupations of 3D oscillator shells
    poly = np.array([1.0])
    for lev in range(60):
        deg = (lev + 1) * (lev + 2) // 2
        f = [comb(deg + j - 1, j) * np.exp(-xq * (lev + 1.5) * j) for j in range(N + 1)]
        poly = np.convolve(poly, f)[:N + 1]
    return poly[N]
print("(c) ideal bosons, d=3")
En_of = {}
for P in (4, 16, 32, None):
    xq, z, e, Z, En = ideal(P, beta, 3)
    prob = np.array([z[k] * Z[3 - k] / (3 * Z[3]) for k in (1, 2, 3)])
    assert close(Z[3], occupation_sum(xq), 1e-11)
    if P:
        gz = gauss(P, beta, 3)
        assert close(gz.sum(), Z[3], 1e-9) and close(gz[1:] / gz.sum(), prob, 1e-9)
        lnZ, ref = (lambda b: np.log(gauss(P, b, 3).sum())), gz.sum()
    else:
        lnZ, ref = (lambda b: np.log(occupation_sum(b * w))), occupation_sum(beta * w)
    assert close(-(lnZ(beta + 0.2) - lnZ(beta - 0.2)) / 0.4, En[3], 1e-6)
    En_of[P] = En[3]; tag = f"P={P if P else 'inf'}"
    print(f"{tag}: P*theta = {xq:.6f}, z1,z2,z3 = {z[1]:.6e}, {z[2]:.6e}, {z[3]:.6e}")
    print(f"{tag}: Z2 = {Z[2]:.6e}, Z3 = {Z[3]:.6e}, independent Z3 = {ref:.6e}")
    print(f"{tag}: e1,e2,e3 = {e[1]:.5e}, {e[2]:.5e}, {e[3]:.5e} Eh; ring-size prob for a given particle = {np.round(prob, 4)}")
    print(f"{tag}: E bosons = {En[3]:.6e} Eh ({En[3]*meV:.2f} meV), distinguishable = {3*e[1]:.6e} Eh")
    assert En[3] < 3 * e[1]
ratio = (En_of[16] - En_of[None]) / (En_of[32] - En_of[None])
assert abs(ratio - 4) < 0.05
print(f"energy error ratio P=16 / P=32 = {ratio:.4f}")
print(f"ground-state energy 9*omega/2 = {4.5*w:.4e} Eh")
print("no test failed")
```

Running it gives:

```
m = 1000 m_e, omega = 0.001 Eh, beta = 2000 1/Eh, beta*omega = 2
T = 157.89 K, oscillator length = 1.000 bohr
N=3 unrolled weights (ring sizes, low to high label): {(1, 1, 1): '1/6', (2, 1): '1/6', (1, 2): '1/3', (3,): '1/3'}
(a) d=1, P=2, beads (bohr): [[-1.0, -0.5], [0.0, 0.5], [1.0, 0.5]]
m*omega_P^2 = 5.000e-04 Eh/bohr^2
cycles [[1], [2], [3]]: beta*E = 0.7500, exp = 0.472367
cycles [[1], [2, 3]]: beta*E = 0.7500, exp = 0.472367
cycles [[1, 2], [3]]: beta*E = 1.7500, exp = 0.173774
cycles [[1, 2, 3]]: beta*E = 1.7500, exp = 0.173774
cycles [[1, 3, 2]]: beta*E = 2.7500, exp = 0.063928
cycles [[1, 3], [2]]: beta*E = 2.7500, exp = 0.063928
V(1) = 1.250000e-04 Eh, exp(-beta V) = 0.778801, D = -1.250000e-04 Eh
V(2) = 4.399427e-04 Eh, exp(-beta V) = 0.414830, D = -3.844707e-04 Eh
V(3) = 5.649427e-04 Eh, exp(-beta V) = 0.323070, D = -5.094707e-04 Eh
p_k (k=1,2,3) = [0.333333 0.487372 0.179294]
recursion, 1<->2 swapped = 0.150309; mean = 0.236689; W = 0.236689; ratio B/W = 1.3650
spring force on particle 3 bead 2 = 7.701953e-05 Eh/bohr
(b) d=1, P=2, grid 11 points, h = 0.75 bohr, symmetric states 286, points 1771561
pair repulsion g exp(-r^2/2s^2): g = 0.001 Eh, s = 1 bohr
g=0: Z quadrature = 0.0668745, closed form = 0.0668744
Z recursion = 1.423568251e-03, Z diagonalization = 1.423568251e-03
dNP/2beta, <D>, <Ubar> (Eh) = 1.500000e-03, -8.619766e-04, 2.932406e-03
E estimator = 3.570430e-03 Eh (97.16 meV), -dlnZ/dbeta = 3.570430e-03 Eh
<x_l^2> l=1,2,3 (bohr^2) = 0.918522, 0.767811, 0.843166; diagonalization 0.843166
(c) ideal bosons, d=3
P=4: P*theta = 1.979732, z1,z2,z3 = 8.016025e-02, 2.790813e-03, 1.362690e-04
P=4: Z2 = 4.608239e-03, Z3 = 2.431263e-04, independent Z3 = 2.431263e-04
P=4: e1,e2,e3 = 1.92157e-03, 3.02361e-03, 4.38870e-03 Eh; ring-size prob for a given particle = [0.5065 0.3067 0.1868]
P=4: E bosons = 5.130585e-03 Eh (139.61 meV), distinguishable = 5.764706e-03 Eh
P=16: P*theta = 1.998700, z1,z2,z3 = 7.721210e-02, 2.630718e-03, 1.250651e-04
P=16: Z2 = 4.296213e-03, Z3 = 2.199693e-04, independent Z3 = 2.199693e-04
P=16: e1,e2,e3 = 1.96642e-03, 3.10618e-03, 4.51364e-03 Eh; ring-size prob for a given particle = [0.5027 0.3078 0.1895]
P=16: E bosons = 5.254988e-03 Eh (143.00 meV), distinguishable = 5.899267e-03 Eh
P=32: P*theta = 1.999675, z1,z2,z3 = 7.706402e-02, 2.622752e-03, 1.245152e-04
P=32: Z2 = 4.280808e-03, Z3 = 2.188438e-04, independent Z3 = 2.188438e-04
P=32: e1,e2,e3 = 1.96877e-03, 3.11050e-03, 4.52018e-03 Eh; ring-size prob for a given particle = [0.5025 0.3079 0.1897]
P=32: E bosons = 5.261501e-03 Eh (143.17 meV), distinguishable = 5.906306e-03 Eh
P=inf: P*theta = 2.000000, z1,z2,z3 = 7.701465e-02, 2.620098e-03, 1.243321e-04
P=inf: Z2 = 4.275677e-03, Z3 = 2.184692e-04, independent Z3 = 2.184692e-04
P=inf: e1,e2,e3 = 1.96955e-03, 3.11194e-03, 4.52236e-03 Eh; ring-size prob for a given particle = [0.5024 0.3079 0.1897]
P=inf: E bosons = 5.263678e-03 Eh (143.23 meV), distinguishable = 5.908659e-03 Eh
energy error ratio P=16 / P=32 = 3.9910
ground-state energy 9*omega/2 = 4.5000e-03 Eh
no test failed
```
